# Separating Wall and Gas Reaction by Packing a Flow Tube

**Question.** A dilute precursor vapour decomposes in a heated tube, partly in the gas and partly on the tube wall. The loss of precursor is first order, with observed constant $k$. The tube is then packed with inert supports that carry the same surface coating as the wall. Temperature, pressure and gas composition at the inlet are held fixed. Packing multiplies the surface-to-volume ratio by five and the observed constant by two.

Throughout, $S$ is the surface exposed to the gas, $V$ is the volume free for gas, and $a=S/V$. The observed constants are obtained with the residence time in the free volume.

## Part (a): The rate law

*Write a balance for the precursor and find how $k$ depends on $a$. State the assumptions.*

**Answer.** Let $c$ be the number of precursor molecules per unit volume. Two processes remove them.

- In the gas, each molecule decomposes with probability $k_g$ per unit time. The loss is $k_gVc$ molecules per unit time.
- At the surface, the number reacting per unit area and time is proportional to the concentration next to it, with constant $k_s$. If the gas is uniform across the tube, that concentration is $c$, and the loss is $k_sSc$.

For a parcel of gas that fills the free volume $V$,

$$-V\frac{dc}{dt}=k_gVc+k_sSc .$$

Division by $Vc$ gives

$$-\frac1c\frac{dc}{dt}=k_g+k_s\frac SV ,$$

and since the left side defines the observed constant,

$$k=k_g+k_sa .$$

The units agree: $k_s$ is in cm/s and $a$ in 1/cm, so $k_sa$ is in 1/s, like $k_g$.

The assumptions are that both reactions are first order, that diffusion keeps the gas uniform across the tube, and that wall and packing have the same $k_s$. To compare two tubes, $k_g$ must also be the same in both. This may fail for a gas reaction carried by radicals that the surface creates or destroys, because their concentration can change with $a$.

## Part (b): The share of the wall

*Show that wall reaction supplied 25 percent of the original rate. What share does it supply after packing?*

**Answer.** Let $g=k_g$ and $w=k_sa$ be the two contributions in the original tube. Then

$$g+w=k .$$

Packing leaves $g$ unchanged and multiplies $w$ by five, while the sum doubles:

$$g+5w=2k .$$

Subtracting the first equation from the second removes $g$:

$$4w=k,\qquad \frac wk=\frac14 .$$

The wall supplied 25 percent of the original rate and the gas reaction 75 percent. As a check, the packed tube has $\tfrac34k+5\cdot\tfrac14k=2k$.

After packing, the wall contribution is $5w=\tfrac54k$ out of $2k$, a share of $5/8$, or 62.5 percent. The surface has become the main route although the gas reaction is as fast as before.

## Part (c): Other ratios

*Generalize to a surface-to-volume ratio multiplied by $s>1$ and a constant multiplied by $r$. Which values of $r$ does the model allow, and can two tubes test the model?*

**Answer.** The balances are now $g+w=k$ and $g+sw=rk$. Subtraction gives $(s-1)w=(r-1)k$, so the original wall share is

$$f=\frac wk=\frac{r-1}{s-1}.$$

If packing has no effect, $r=1$ and $f=0$: the reaction is homogeneous. If the constant rises in proportion to the surface-to-volume ratio, $r=s$ and $f=1$: the reaction is on the wall. Because neither contribution can be negative, $0\le f\le1$ and therefore $1\le r\le s$. A value outside this range by more than the experimental error shows that an assumption has failed.

A value inside the range does not prove the assumptions. Two measurements fix two unknowns, $g$ and $w$, and leave nothing over for a test. A third packing supplies one, since the model requires $k$ to be a linear function of $a$, with intercept $k_g$ and slope $k_s$.

## Part (d): A numerical case

*A tube of radius $R=1$ cm is packed with ten parallel rods of radius $b=0.2$ cm, as long as the tube. The observed constants are 0.40 1/s empty and 0.80 1/s packed. Confirm the fivefold ratio and find $k_g$ and $k_s$. The mean thermal speed of the precursor is $\bar v=2.11\times10^4$ cm/s; what fraction of wall collisions leads to reaction?*

**Answer.** For a long tube the end faces are neglected, and the length cancels from $S/V$. The empty tube has

$$a=\frac{2\pi R}{\pi R^2}=\frac2R=2\ \text{1/cm}.$$

With $N$ rods, their perimeters add to the surface and their cross-sections are taken from the volume:

$$a_p=\frac{2\pi R+2\pi Nb}{\pi R^2-\pi Nb^2}
=\frac{2(R+Nb)}{R^2-Nb^2}
=\frac{2(1+2)}{1-0.4}=10\ \text{1/cm}.$$

The ratio is five, although the surface has only tripled. The remaining factor comes from the free volume, which has fallen to 0.6 of its original value: $3/0.6=5$.

From part (b), $w=0.25\times0.40=0.10$ 1/s, so

$$k_g=0.40-0.10=0.30\ \text{1/s},\qquad
k_s=\frac wa=\frac{0.10}{2}=0.05\ \text{cm/s}.$$

In the packed tube the wall contributes $0.05\times10=0.50$ 1/s, and the total is $0.30+0.50=0.80$ 1/s, as given.

A gas in thermal equilibrium strikes unit area at the rate $c\bar v/4$. If a fraction $\gamma\ll1$ of the hits reacts, the velocity distribution near the wall is hardly disturbed, and the reaction rate per area is $\gamma c\bar v/4$. Setting this equal to $k_sc$ gives

$$\gamma=\frac{4k_s}{\bar v}=\frac{4\times0.05}{2.11\times10^4}=9.5\times10^{-6}.$$

About one hit in a hundred thousand leads to reaction, which is consistent with the assumption $\gamma\ll1$.

## Part (e): Residence time

*The tube is 50 cm long and the volume flow is 100 cm³/s at the temperature and pressure of the reactor. Find the fraction of precursor that survives each tube. What wall share would follow if the empty volume were used for the packed tube as well?*

**Answer.** Let $A$ be the free cross-section and $Q$ the volume flow. In steady plug flow, the difference between the molecules entering and leaving a slice $dz$ equals the loss inside it:

$$-Q\,dc=kAc\,dz .$$

Integration over the length $L$ gives a surviving fraction $e^{-kt}$ with $t=AL/Q$, the free volume divided by the flow. The empty tube has $t=\pi\times1^2\times50/100=1.571$ s. The packed tube has 0.6 of this, 0.9425 s. Hence

$$e^{-0.40\times1.571}=0.5335,\qquad e^{-0.80\times0.9425}=0.4705 .$$

The constant doubles, but the surviving fraction falls only from 53 to 47 percent, because the gas also spends less time in the packed tube.

With the empty volume, the packed tube would seem to have

$$k_{\rm false}=\frac{-\ln0.4705}{1.571\ \text{s}}=0.48\ \text{1/s}.$$

The ratio of constants would be $0.48/0.40=1.2$, and the formula would return $f=(1.2-1)/(5-1)=0.05$. A share of 25 percent would be reported as 5 percent. This keeps $s=5$ from the free volume. If the empty volume were also used in $S/V$, $s$ would be 3 and the reported share 10 percent.

## Part (f): Is the gas uniform across the tube?

*The diffusion coefficient is about 25 cm²/s at 5 Torr. For still gas in the empty tube, find the slowest decay with diffusion included, and the condition under which part (a) holds. What changes at 1 atm, where the diffusion coefficient is about 0.16 cm²/s, if $k_g$ and $k_s$ are held fixed?*

**Answer.** At distance $\rho$ from the axis, the concentration obeys

$$\frac{\partial c}{\partial t}=\frac D\rho\frac{\partial}{\partial\rho}\left(\rho\frac{\partial c}{\partial\rho}\right)-k_gc .$$

At the wall, the diffusive flux outward equals the rate of reaction per area:

$$-D\frac{\partial c}{\partial\rho}\bigg|_{R}=k_sc(R).$$

Try $c=e^{-kt}J_0(x\rho/R)$. The radial operator multiplies $J_0(x\rho/R)$ by $-x^2/R^2$, so $-k=-Dx^2/R^2-k_g$, or

$$k=k_g+\frac{Dx^2}{R^2}.$$

Since $J_0'=-J_1$, the wall condition becomes $(Dx/R)J_1(x)=k_sJ_0(x)$. Multiplication by $R/D$ gives

$$xJ_1(x)=\beta J_0(x),\qquad \beta=\frac{k_sR}{D}.$$

The smallest positive root gives the slowest decay. For small $\beta$ this root is small, and the series $J_0\approx1-x^2/4$ and $J_1\approx x/2-x^3/16$ may be used:

$$\frac{x^2}{2}-\frac{x^4}{16}=\beta-\frac{\beta x^2}{4}.$$

To leading order $x^2=2\beta$. Inserting this in the two smaller terms gives

$$\frac{x^2}{2}=\beta-\frac{\beta^2}{2}+\frac{\beta^2}{4}=\beta-\frac{\beta^2}{4},
\qquad x^2=2\beta\left(1-\frac\beta4\right).$$

Because $D\cdot2\beta/R^2=2k_s/R$, the observed constant is

$$k\approx k_g+\frac{2k_s}{R}\left(1-\frac\beta4\right).$$

The first part is the law of part (a) with $a=2/R$. The correction is negative because reaction depletes the gas next to the wall. For still gas the condition is $\beta\ll1$: diffusion across the tube must be fast compared with reaction at the wall. In a stream with a velocity profile, the gas reaction also makes the gas non-uniform, because the slower gas near the wall has more time to react. This effect is negligible if $k_gR^2/D$ is small as well.

At 5 Torr, $\beta=0.05\times1/25=0.002$, and the wall term is lowered by 0.05 percent of itself. For the packed tube no such simple solution exists. A numerical solution of the diffusion equation, with reaction on tube and rods, gives decay constants of 0.400 1/s empty and 0.800 1/s packed. The share inferred from them is 25 percent.

At 1 atm, $\beta\approx0.3$. The wall term of the empty tube falls to about $0.10(1-0.075)=0.0925$ 1/s, and the true wall share to $0.0925/0.3925$, or 23.6 percent. The numerical decay constants of the two tubes, again for still gas, give an inferred share of 24.9 percent for eight rods on a ring of radius 0.70 cm and two rods 0.24 cm from the axis. At this pressure the value depends on where the rods stand: it is 23.7 percent with these distances at 0.74 and 0.26 cm, and 25.3 percent with 0.66 and 0.23 cm. The inference is now slightly too high, even though its result lies close to the earlier one.

The sign of this error has a definite meaning. Let depletion reduce the wall terms to $\eta w$ in the empty tube and $\eta_psw$ in the packed tube. The inferred share divided by the true share is then

$$\frac{(\eta_psw-\eta w)/(s-1)}{\eta w}=\frac{s\,\eta_p/\eta-1}{s-1}.$$

This exceeds one if $\eta_p>\eta$. The packed tube therefore suffers less from depletion here, by an amount that depends on the arrangement of the rods. These still-gas values do not carry over to a flow reactor at 1 atm, where $k_gR^2/D\approx1.8$ is not small. With the flow of part (e) and the viscous velocity profile, the first arrangement gives an inferred share of only about 19 percent.

## Part (g): How firm is the 25 percent?

*For the tubes of part (d), estimate the effect on the wall share of (i) rods twice as active as the tube wall, (ii) a gas reaction reduced by 10 percent by the packing, (iii) a packed tube that is 5 K hotter than the empty one at 600 K, with an activation energy of 100 kJ/mol for both reactions, and (iv) independent errors of 5 percent in each constant.*

**Answer.** In (i) and (ii) the observed ratio $r=2$ is kept and the second balance is altered.

(i) Per free volume, the tube wall has $2\pi/(0.6\pi)=3.33$ 1/cm and the rods have $4\pi/(0.6\pi)=6.67$ 1/cm. With double weight for the rods, the effective ratio is

$$s'=\frac{3.33+2\times6.67}{2}=8.33,\qquad f=\frac{2-1}{8.33-1}=0.136 .$$

The true share is 13.6 percent, about half of what equal activity would suggest.

A series of measurements with different numbers of these rods would not reveal the fault. Let the rods be $\alpha$ times as active as the wall, and let $S_r$ be their surface in a tube of length $L$. Their volume is $bS_r/2$, so $V=\pi R^2L-bS_r/2$ and

$$\frac{S_r}{V}=\frac2b\left(\frac{\pi R^2L}{V}-1\right).$$

Both $S_r/V$ and the tube-wall term $2\pi RL/V$ are linear in $1/V$. So are $a$, which is their sum, and $k$, which weights the rods by $\alpha$. Hence $k$ is still linear in $a$, but the intercept is no longer $k_g$. A straight line is necessary for the model, not sufficient.

(ii) With the original constant as unit, $g=1-f$ and $w=f$. The packed balance is

$$0.9(1-f)+5f=2,\qquad 4.1f=1.1,\qquad f=0.268 .$$

The share is 26.8 percent. The suppressed gas reaction hides part of the increase due to the wall.

(iii) Suppose the true share is 25 percent, so that $r=2$ at equal temperature. With $\mathcal R$ the gas constant, the hotter tube has its constant multiplied by

$$\exp\left[\frac{E}{\mathcal R}\left(\frac1{600\ \text K}-\frac1{605\ \text K}\right)\right]=1.18 .$$

If the residence time is calculated at the actual temperature of each tube, the measured ratio is $2\times1.18=2.36$, and the inferred share is $1.36/4=0.34$. An offset of 5 K turns 25 percent into 34 percent.

(iv) The share depends on the constants through $r$, the ratio of the packed constant to the empty one. For small independent relative errors $e$, the relative error of a ratio is $\sqrt2\,e$. Since $df=dr/(s-1)$,

$$\sigma_f=\frac{\sqrt2\,r\,e}{s-1}=\frac{\sqrt2\times2\times0.05}{4}=0.035 .$$

The result is $25\pm3.5$ percent of the original rate, with $s$ taken as known. A larger $s$ at the same $f$ does not remove this error: $r=1+f(s-1)$ gives $\sigma_f=\sqrt2\,e\,[f+1/(s-1)]$, which falls towards $\sqrt2\,ef$ but not below it.

## Part (h): Comparison with a real reactor

*The numbers are meant to resemble the deposition of TiO₂ from titanium tetraisopropoxide in nitrogen, near 600 K and 5 Torr. Judge the model for this case.*

**Answer.** The temperature, pressure and tube size are reasonable for low-pressure deposition, and the transport values are rough. The rate constants are chosen, not measured. In particular, the 75 percent share of the gas reaction should not be taken as typical of this deposition. A TiO₂ film grown on both tube and rods beforehand makes equal activity plausible, but does not guarantee it.

Several neglected effects are small for these numbers.

- **Axial diffusion.** For a decay $e^{-\kappa z}$ in gas of uniform speed $u$, the balance is $D\kappa^2+u\kappa=k$. The apparent constant is $u\kappa\approx k(1-kD/u^2)$. With $u=50/1.571=31.8$ cm/s, the empty tube gives $0.40(1-0.01)=0.396$ 1/s. A numerical solution that also includes the viscous velocity profile, for the region past the inlet, gives 0.396 and 0.793 1/s. The inferred share is 25.1 percent.
- **Pressure drop.** With a viscosity of about $3\times10^{-5}$ Pa s, the computed viscous flow through the packed tube, without slip at the surfaces, loses 0.14 Torr, or 2.8 percent of the pressure. The other placements of part (f) give 0.11 and 0.15 Torr, and slip lowers the drop by about 6 percent. If the flow is specified at one end, its mean along the tube differs by about 1.4 percent. This shifts $f$ by about $2\times0.014/4=0.007$, or 0.7 percentage points, if survival is measured as a molar flow or mole fraction. A ratio of concentrations also contains the fall in pressure. With the flow specified at the inlet, $f$ then comes out about 1.2 points too high instead of 0.7 too low.
- **Gas expansion.** If each precursor molecule gives four propene and two water molecules, five gas molecules are added. At a mole fraction of 0.002, the volume flow at the packed exit rises by $5\times0.002\times(1-0.4705)$, or 0.53 percent. Even an error of this size in the packed constant alone would shift $f$ by only $2\times0.0053/4=0.003$, or 0.3 percentage points.
- **Mean free path.** For a collision diameter of about 0.5 nm it is about 0.001 cm, against a narrowest gap of 0.08 cm in the arrangement computed, so ordinary diffusion is a fair description.

Of the deviations assumed in part (g), unequal activity and unequal temperature have the largest effects. With rods twice as active, the true share is 13.6 percent where 25 percent is inferred. With a packed tube 5 K hotter, 34 percent is inferred where the true share is 25 percent. A further weakness is chemical: water formed in the reaction can itself attack the precursor, and the loss is then no longer strictly first order. Its size is not estimated here. Measurements at several inlet concentrations would test the order, and thermocouple readings in both tubes would test the temperature. The main values are collected in the numerical output below, and the remaining inputs are listed at the start of the program.

## Computed values

```
Tube radius: 1 cm
Tube length: 50 cm
Number of rods: 10
Rod radius: 0.2 cm
S/V empty: 2 1/cm
S/V packed: 10 1/cm
Surface area ratio: 3
Free volume ratio: 0.6
S/V ratio s: 5
k empty: 0.4 1/s
k packed: 0.8 1/s
Rate constant ratio r: 2
Original wall share: 25 %
Packed wall share: 62.5 %
Gas constant k_g: 0.3 1/s
Original wall contribution: 0.1 1/s
Packed wall contribution: 0.5 1/s
Surface constant k_s: 0.05 cm/s
Temperature: 600 K
Pressure: 5 Torr
Mean thermal speed: 2.11e+04 cm/s
Reaction probability per hit: 9.5e-06
Volume flow: 100 cm3/s
Residence time empty: 1.571 s
Residence time packed: 0.9425 s
Surviving fraction empty: 0.5335
Surviving fraction packed: 0.4705
False packed k, empty volume: 0.48 1/s
False wall share: 5 %
Diffusion coefficient: 25 cm2/s
k_s R/D: 0.002
Still-gas k empty, simulated: 0.4 1/s
Still-gas k packed, simulated: 0.8001 1/s
Still-gas inferred share: 25 %
Flow k empty, simulated: 0.396 1/s
Flow k packed, simulated: 0.793 1/s
Flow inferred share: 25.1 %
D at 1 atm: 0.164 cm2/s
k_s R/D at 1 atm: 0.3
True wall share at 1 atm: 23.6 %
Inferred share at 1 atm: 24.9 %
Share if rods twice as active: 13.6 %
Share if gas path cut by 10%: 26.8 %
Assumed activation energy: 100 kJ/mol
k factor for 5 K hotter: 1.18
False share, packed 5 K hotter: 34 %
Assumed error of each k: 5 %
Standard error of share: 3.5 % points
Packed pressure drop: 0.14 Torr
Drop relative to pressure: 2.8 %
Mean free path: 0.0011 cm
Narrowest gap: 0.08 cm
Precursor mole fraction: 0.002
Gas expansion at packed exit: 0.53 %
```
